Dear Clara,

The single-pass formula for amplified spontaneous emission assumes that the facets return no light into the guide. If the back and front facets have power reflectivities $R_1$ and $R_2$ and the single-pass power gain is $G$, then to first order in the reflectivities the mean output changes by the fraction $R_1G-R_2$. The back reflectivity must therefore be compared with $1/G$. For the GaAs model diode treated below, at 840 nm, the first correction to the mean is 11.0 percent, with a spectral ripple on top of it.

## Where the assumption enters

Let $z$ run from the back facet at $0$ to the front facet at $L$. I write $P(z)$ for the power per unit ordinary frequency $\nu$ in the forward wave, for one guided mode and one polarisation. The material gain is $g=g_e-g_a$, where $g_e$ describes stimulated emission and $g_a$ band-to-band absorption. The confinement factor is $\Gamma$ and the internal loss is $\alpha_i$. All these coefficients are taken as uniform along the guide and unaffected by the light, with

$$\gamma=\Gamma g-\alpha_i>0,\qquad G=e^{\gamma L}.$$

Spontaneous emission into a mode proceeds at the rate that one photon in that mode would stimulate. In a travelling wave, one photon per mode corresponds to a spectral density $h\nu$. Hence

$$\frac{dP}{dz}=\gamma P+\Gamma g_e h\nu=\gamma P+n_{sp}\Gamma g\,h\nu,\qquad n_{sp}=\frac{g_e}{g_e-g_a}.$$

In a semiconductor, emission from a conduction state of occupation $f_2$ to a valence state of occupation $f_1$ is proportional to $f_2(1-f_1)$, and the reverse absorption to $f_1(1-f_2)$. Let both occupations be Fermi functions at temperature $T$, with quasi-Fermi levels separated by $\Delta F$. The ratio of absorption to emission is then $\exp[(h\nu-\Delta F)/k_BT]$ for every pair of states separated by $h\nu$, so that

$$n_{sp}=\frac{1}{1-\exp[(h\nu-\Delta F)/k_BT]}.$$

For ions with upper and lower populations $N_2,N_1$ and cross sections $\sigma_e,\sigma_a$, the same definition gives $n_{sp}=N_2\sigma_e/(N_2\sigma_e-N_1\sigma_a)$.

Integration along the guide gives

$$P(L)=G\,P(0)+S_1,\qquad S_1=n_{sp}\frac{\Gamma g}{\Gamma g-\alpha_i}\,h\nu\,(G-1).$$

The usual result is $P(L)=S_1$. It follows on setting $P(0)=0$, and this is where the assumption sits: the forward wave starts from nothing at the back facet. The formula also identifies the power inside the front facet with the power outside, which requires that facet to transmit everything.

## The correction when the facets reflect

Let the facets have power reflectivities $R_1$ at the back and $R_2$ at the front, both seen from inside. I take them as lossless, with all reflected light returning to the same mode and polarisation, and I let no light enter from outside.

A backward wave also builds up from spontaneous emission. Since the guide is uniform, it reaches the back facet with the same single-pass density $S_1$. A fraction $R_1$ turns round and is amplified by $G$ on its way to the front. This contributes $R_1G\,S_1$. The front facet meanwhile withholds a fraction $R_2$ of the original $S_1$.

Light that makes a full round trip interferes with the light that launched it, so amplitudes are needed to complete the account. Let $A$ be the forward amplitude just inside the front facet and $B$ the backward amplitude just inside the back facet. One pass multiplies an amplitude by $t$, with $|t|^2=G$. The facet amplitude reflectivities are $r_1,r_2$, with $|r_i|^2=R_i$. Then

$$A=f+t\,r_1B,\qquad B=b+t\,r_2A,$$

where $f$ and $b$ are the spontaneous amplitudes gathered in one forward and one backward pass. I take them as uncorrelated, each with mean square $S_1$. Elimination of $B$ gives

$$A=\frac{f+t\,r_1b}{1-r_1r_2t^2}.$$

With the round-trip phase $\varphi$ of $r_1r_2t^2$ and the round-trip amplitude factor

$$a=\sqrt{R_1R_2}\,G,$$

the density leaving the front facet is

$$S(\varphi)=S_1\,\frac{(1-R_2)(1+R_1G)}{1+a^2-2a\cos\varphi},\qquad a<1.$$

The condition $a<1$ makes the sum over round trips converge.

Expanding to first order in the two reflectivities, at fixed $G$, gives the correction:

$$\frac{S}{S_1}\simeq 1+R_1G-R_2+2\sqrt{R_1R_2}\,G\cos\varphi .$$

The last term is the ripple. Over one fringe I take $S_1$, $G$ and the reflectivities as constant. An average over whole fringes then removes the ripple from the first-order expression, and the full expression becomes

$$\frac{\bar S}{S_1}=\frac{(1-R_2)(1+R_1G)}{1-R_1R_2G^2}.$$

The two facets play unequal parts in the first-order mean. The back reflectivity enters with coefficient $G$, the front reflectivity with coefficient $-1$.

A limiting case checks the algebra. For $R_2=0$ and $R_1=1$ the output is proportional to $(G-1)(1+G)=G^2-1$. This is the single-pass result for a guide of length $2L$, which is what folding the path at a perfect mirror must give.

## The size in a GaAs diode at 840 nm

At 840 nm the photon energy is 1.476 eV. The compiled 300 K band gap of GaAs is 1.42 eV (Wing 2021), so the photon energy lies above the gap. For the model diode I use $T=$ 300 K and the following assumed parameters:

- quasi-Fermi separation $\Delta F=$ 1.55 eV
- modal gain $\Gamma g=$ 80 cm⁻¹
- internal loss $\alpha_i=$ 10 cm⁻¹
- length $L=$ 1 mm
- facet reflectivities $R_1=$ 10⁻⁴ and $R_2=$ 10⁻⁴
- group index $n_g=$ 4

Since $\Delta F$ exceeds $h\nu$, emission exceeds absorption at this wavelength. The parameters give $n_{sp}=$ 1.06, a loss factor $\Gamma g/(\Gamma g-\alpha_i)=$ 1.14 and a single-pass gain $G=$ 1100. Without reflections the output density is $S_1=$ 3.14 × 10⁻¹⁶ W/Hz per polarisation. Multiplication by $c/\lambda^2$ converts this to 0.133 mW/nm.

With the facets included, the first-order mean correction is

$$R_1G-R_2,$$

which equals 11.0 percent. The full averaged expression gives $\bar S/S_1=$ 1.123, an increase of 12.3 percent. The ripple is larger than the mean shift: its first-order amplitude $2\sqrt{R_1R_2}\,G$ is 21.9 percent. In the full expression $S/S_1$ runs from 0.901 at a trough to 1.40 at a peak.

The fringes repeat at the frequency interval $c/(2n_gL)$. For a small interval this corresponds to a wavelength spacing $\lambda^2/(2n_gL)$, here 0.0882 nm. If your spectrometer averages over whole fringes, the ripple disappears from the trace while the mean error stays.

The first-order term $R_1G$ grows exponentially with length. For four assumed lengths, with the other parameters held fixed:

| $L$ (mm) | $G$ | $R_1G-R_2$ (percent) | $\bar S/S_1$ |
|---:|---:|---:|---:|
| 0.6 | 66.7 | 0.657 | 1.007 |
| 0.8 | 270 | 2.69 | 1.028 |
| 1.0 | 1100 | 11.0 | 1.123 |
| 1.2 | 4450 | 44.5 | 1.801 |

The steady-state expression ends at $a=1$, that is, at

$$L_{1}=\frac{1}{\gamma}\ln\frac{1}{\sqrt{R_1R_2}},$$

which is 1.32 mm for these facets.

For a chosen bound $\varepsilon$ on the first-order mean excess, $R_1<\varepsilon/G$ is sufficient. At $L=$ 1 mm and $\varepsilon=$ 1 percent, this requires a back reflectivity below 9.12 × 10⁻⁶.

## Reading the correction from your own spectrum

If the ratio of the facet reflectivities is known, a spectrum that resolves the fringes lets you correct the mean for the amplified reflections. Let $\rho$ be the ratio of a peak to the neighbouring trough. From the full expression,

$$\rho=\left(\frac{1+a}{1-a}\right)^2,\qquad a=\frac{\sqrt\rho-1}{\sqrt\rho+1}.$$

If the facets are equal, $R_1=R_2=R$, then $a=RG$ and the averaged expression simplifies to

$$\frac{\bar S}{S_1}=\frac{1-R}{1-a}.$$

You can then recover $(1-R)S_1$ by multiplying the averaged spectrum by $1-a$, without knowing $R$ and $G$ separately. In the model diode $\rho=$ 1.55, which returns $a=$ 0.110. If the facets differ, the ripple still gives $a$, but the mean needs $R_1G=a\sqrt{R_1/R_2}$, so the ratio of the reflectivities must be known as well.

The step matters when you use the output to infer the inversion. Suppose $G$, $\Gamma g$ and $\alpha_i$ are known, and the averaged output is inserted into the single-pass formula. The apparent inversion factor is then

$$n_{app}=n_{sp}\,\frac{\bar S}{S_1},$$

or 1.19 in place of 1.06. Solving the semiconductor expression for the quasi-Fermi separation gives

$$\Delta F_{app}=h\nu-k_BT\ln\!\left(1-\frac{1}{n_{app}}\right).$$

The logarithm depends on the small difference between $1/n_{app}$ and one. Reflection changes $1-1/n$ from 0.0571 to 0.160, and the inferred $\Delta F$ comes out at 1.523 eV. It is too low by 26.7 meV, while $k_BT$ is 25.9 meV. Dividing the averaged output by $\bar S/S_1$ before extracting $n_{sp}$ restores the assumed 1.55 eV.

Yours,
Henrik